# Bond rotation and the deformation potential b in sp3s* GaAs

Suppose a tight-binding model of GaAs is strained by changing each hopping with bond length and nothing else. A GaAs film compressed in its plane and extended along its normal should then show a heavy-hole level separated from a light-hole level. The model shows none: the top of the valence band stays degenerate whatever exponents are put into the distance law. The calculation has used the strained lengths with the unstrained bond directions, and under [001] strain the splitting at the zone centre comes from the directions.

A second fault is harder to see. With the directions corrected, one may compute the splitting at the strain of a real film, divide by that strain, and call the result the deformation potential $b$. This number depends slightly on the exponents, which invites adjusting them until $b$ agrees with experiment. The dependence belongs to the finite strain. In the nearest-neighbour model with fixed on-site energies, the derivative that defines $b$ contains no exponent.

## The Hamiltonian to be strained

Each atom carries $s,p_x,p_y,p_z,s^*$. The standard Vogl parameters for GaAs, in eV, are

| | $s$ | $p$ | $s^*$ |
|---|---|---|---|
| As | −8.3431 | 1.0414 | 8.5914 |
| Ga | −2.6569 | 3.6686 | 6.7386 |

with $V_{ss}=-6.4513$, $V_{xx}=1.9546$, $V_{xy}=5.0779$, $V_{s_ap_c}=4.4800$, $V_{s_cp_a}=5.7839$, $V_{s^*_ap_c}=4.8422$ and $V_{s^*_cp_a}=4.8077$. The subscript $a$ means the anion As and $c$ the cation Ga.

These hoppings are sums over the four bonds of an atom, whereas strain acts on one bond at a time, so they must be resolved into two-centre hoppings. The unstrained bonds from As to Ga are

$$\mathbf d_{i0}=\frac a4(x_i,y_i,z_i):\quad(1,1,1),\ (1,-1,-1),\ (-1,1,-1),\ (-1,-1,1),$$

where $a$ is the lattice constant. For a bond with direction cosines $l_x,l_y,l_z$, the Slater-Koster rule for $p$ orbitals is

$$\langle p_j^a|H|p_k^c\rangle=l_jl_k\sigma+(\delta_{jk}-l_jl_k)\pi .$$

Here $\sigma$ and $\pi$ are the hoppings for orbitals along and across the bond. Every unstrained $l_j^2$ is $1/3$, hence

$$V_{xx}=\frac43(\sigma+2\pi),\qquad V_{xy}=\frac43(\sigma-\pi).$$

The second is the sum of the off-diagonal terms without their alternating signs. Solving the pair,

$$\sigma=\frac{V_{xx}+2V_{xy}}4=3.0276\ \text{eV},\qquad \pi=\frac{V_{xx}-V_{xy}}4=-0.7808\ \text{eV}.$$

Likewise the $ss$ hopping per bond is $V_{ss}/4$. Each $s$-$p$ or $s^*$-$p$ hopping is $\sqrt3/4$ times its listed value, because a cosine has magnitude $1/\sqrt3$. It enters as $+l_j$ when the $p$ orbital is on the cation and $-l_j$ when it is on the anion.

Spin-orbit coupling adds $(\Delta_{at}/3)\,\mathbf L\cdot\boldsymbol\sigma_{\rm spin}$ on the $p$ orbitals of each atom, with $\mathbf L$ in units of $\hbar$. Its eigenvalues $\Delta_{at}/3$ and $-2\Delta_{at}/3$ are separated by $\Delta_{at}$. I take the rough values $\Delta_a=0.42$ eV and $\Delta_c=0.17$ eV without refitting the other parameters. Diagonalization then gives a split-off energy $\Delta_0=0.365$ eV, and the gap falls from 1.55 to 1.43 eV because the valence top rises.

## Why lengths alone fail

Let $\varepsilon$ be the strain tensor, positive for extension. The strained bonds are

$$\mathbf d_i=(1+\varepsilon)\mathbf d_{i0}+\mathbf u,$$

where $\mathbf u$ is a possible displacement of the Ga sublattice relative to As. For [001] strain, $\varepsilon_{xx}=\varepsilon_{yy}\ne\varepsilon_{zz}$ with no shear, the remaining fourfold rotation-reflection symmetry forbids $\mathbf u$. All components of $\mathbf d_{i0}$ have magnitude $a/4$, so

$$|\mathbf d_i|^2=\frac{a^2}{16}\sum_j(1+\varepsilon_{jj})^2$$

is the same for all four bonds. A distance law multiplies all hoppings of one type by one factor. If the old cosines are kept, the matrix at the zone centre $\Gamma$ retains its cubic form, and the $p$ levels cannot split.

The size of the omission can be seen at $\varepsilon_{zz}-\varepsilon_{xx}=0.01$ with zero trace. Diagonalization with the new cosines separates heavy and light holes by 52.4 meV. With the old cosines the separation is zero to rounding.

The first rule of the scheme is therefore to compute $l_j=d_j/|\mathbf d|$ from the strained vector, and to use the same vector for the length factor. A hopping of type $t$ is multiplied by $(d_0/|\mathbf d|)^{n_t}$, where $d_0$ is the unstrained bond length. The exponents are $n_\sigma,n_\pi$ for the $pp$ hoppings, and there is one each for $ss$, $sp$ and $s^*p$.

## What the rotation contributes

At $\Gamma$ all Bloch phases are one, so bonds simply add. Under [001] strain each cosine keeps its sign and has the same magnitude on every bond. The sign sums $\sum_i x_i$ and $\sum_i x_iy_i$ vanish, as do their permutations. Thus $p$ decouples from $s$ and $s^*$, and different $p$ directions decouple from each other. Without spin-orbit coupling, direction $j$ leaves

$$H_j=\begin{pmatrix}E_{pa}&V_j\\V_j&E_{pc}\end{pmatrix},\qquad V_j=4\left[l_j^2\sigma'+(1-l_j^2)\pi'\right],$$

with primes marking the length-scaled hoppings. The valence level is the lower eigenvalue,

$$E_j=\frac{E_{pa}+E_{pc}}2-\sqrt{D^2+V_j^2},\qquad D=\frac{E_{pc}-E_{pa}}2 .$$

Write $T=\mathrm{Tr}\,\varepsilon$. To first order the squared cosine is

$$l_j^2=\frac{(1+\varepsilon_{jj})^2}{\sum_k(1+\varepsilon_{kk})^2}\simeq\frac{1+2\varepsilon_{jj}}{3+2T}\simeq\frac13+\frac23\left(\varepsilon_{jj}-\frac T3\right).$$

The length changes by $\delta d/d_0=T/3$, so $\sigma'=\sigma(1-n_\sigma T/3)$ and $\pi'=\pi(1-n_\pi T/3)$. Substituting both changes,

$$V_j=V_{xx}-\frac{4T}9(n_\sigma\sigma+2n_\pi\pi)+4(\sigma-\pi)\frac23\left(\varepsilon_{jj}-\frac T3\right).$$

The exponents appear in a term that does not depend on $j$, and it cancels between two directions. Since $4(\sigma-\pi)=3V_{xy}$,

$$V_z-V_x=2V_{xy}(\varepsilon_{zz}-\varepsilon_{xx}).$$

With $R=\sqrt{D^2+V_{xx}^2}$ the slope of the valence level is $dE/dV=-V_{xx}/R$. The orbital convention for $b$ is $E_z-E_x=3b(\varepsilon_{zz}-\varepsilon_{xx})$, which gives

$$\boxed{\,b=-\frac23\frac{V_{xx}V_{xy}}R\,}$$

The factor $V_{xx}/R$ measures how strongly the level responds to its hopping. If $D\gg V_{xx}$ the state sits almost wholly on As, and $b$ tends to zero as $1/D$. If $D=0$ the two atoms share it equally and $b=-2V_{xy}/3$.

For GaAs, $D=1.3136$ eV and $R=2.3550$ eV, so

$$b=-\frac{2(1.9546)(5.0779)}{3(2.3550)}=-2.81\ \text{eV}.$$

## Heavy and light holes

With spin-orbit coupling, the heavy hole is built from $p_x\pm ip_y$ and has hopping $V_x$. The light hole has weight $2/3$ on $p_z$ and $1/3$ on the in-plane orbitals, so its hopping is $(2V_z+V_x)/3$. Both have on-site energies raised by $\Delta_a/3$ and $\Delta_c/3$. Therefore $D$ is replaced by

$$D'=D+\frac{\Delta_c-\Delta_a}6=1.2719\ \text{eV},$$

and $R$ by $R'=\sqrt{D'^2+V_{xx}^2}=2.3320$ eV. The light hole also couples to the split-off state, but that changes its energy only from second order in strain. To first order,

$$E_{hh}-E_{lh}=-\frac{V_{xx}}{R'}\,\frac23(V_x-V_z)=\frac{4V_{xx}V_{xy}}{3R'}(\varepsilon_{zz}-\varepsilon_{xx}).$$

This equals $-2b(\varepsilon_{zz}-\varepsilon_{xx})$, the spin-orbit convention for the same $b$, with $R'$ in place of $R$. The value becomes $-2.84$ eV. Because $b<0$, in-plane compression, which makes $\varepsilon_{zz}>\varepsilon_{xx}$, puts the heavy hole on top.

## A difference formula that isolates b

A one-sided difference picks up the coupling to the split-off state. Let $\delta=2b(\varepsilon_{zz}-\varepsilon_{xx})$. Relative to their mean, the orbital energies are $-\delta/2$ for $x,y$ and $\delta$ for $z$. In the light-hole and split-off states these give the diagonal terms $\delta/2$ and $0$ and the coupling $\delta/\sqrt2$, up to a phase. The Pikus-Bir matrix is

$$\begin{pmatrix}\Delta_0/3+\delta/2&\delta/\sqrt2\\ \delta/\sqrt2&-2\Delta_0/3\end{pmatrix}.$$

Subtracting its upper eigenvalue from the heavy-hole energy $\Delta_0/3-\delta/2$ gives

$$S\equiv E_{hh}-E_{lh}=\frac{\Delta_0}2-\frac{3\delta}4-\frac12\sqrt{\Delta_0^2+\Delta_0\delta+\frac94\delta^2}$$

$$\phantom{S}=-\delta-\frac{\delta^2}{2\Delta_0}+\frac{\delta^3}{4\Delta_0^2}+\dots$$

The quadratic term spoils the one-sided estimate. The 52.4 meV found at a strain difference of 0.01 would give $b=-0.0524/0.02=-2.62$ eV, which is 8% too small in magnitude.

Reversing the strain removes the quadratic term, and choosing zero trace removes the first-order length change. The scheme is:

1. Set $\varepsilon=(h/3)\,\mathrm{diag}(-1,-1,2)$, so that $\varepsilon_{zz}-\varepsilon_{xx}=h$.
2. Form the strained bonds, their new cosines and length factors, and the $20\times20$ matrix at $\Gamma$.
3. Among the four highest valence states, take the pair with least $p_z$ weight as heavy holes and the other pair as light holes. Ordering by energy would fail, because the order reverses with the sign of $h$.
4. Repeat with $-h$ and form
$$b_h=-\frac{S(h)-S(-h)}{4h}.$$

The cubic term of $S$ leaves an error of about $-b^3h^2/\Delta_0^2$. At $h=10^{-4}$ the scheme gives $-2.8374$ eV, in agreement with the closed form, and halving $h$ shifts it by $-1.4\times10^{-6}$ eV. The cubic term predicts a shift of $-1.3\times10^{-6}$ eV. The $s^*$ orbital has no influence on this number, since it is decoupled from $p$ at $\Gamma$.

## Reading an apparent sensitivity

The trace is zero in this scheme, but the bond length still changes at second order:

$$\frac{|\mathbf d|^2}{d_0^2}=\frac13\left[2\left(1-\frac h3\right)^2+\left(1+\frac{2h}3\right)^2\right]=1+\frac{2h^2}9 .$$

Thus $\ln(|\mathbf d|/d_0)\simeq h^2/9$. To see what this does to $b$, multiply both $pp$ hoppings by $q$. Then

$$|b|\propto\frac{q^2}{\sqrt{D'^2+q^2V_{xx}^2}},\qquad \left.\frac{d\ln|b|}{d\ln q}\right|_{q=1}=2-\frac{V_{xx}^2}{R'^2}=1.30 .$$

Raising a common exponent by one changes $\ln q$ by $-h^2/9$. The estimate $b_h$ should move by $2.84\times1.30\,h^2/9=0.41h^2$ eV towards zero. With all exponents raised from 2 to 3, diagonalization gives $6.52\times10^{-6}$ eV at $h=0.004$ and $1.63\times10^{-6}$ eV at $h=0.002$. The fourfold fall identifies the change as a step error that vanishes with $h$. A true sensitivity would have stayed constant.

At a finite misfit the trace is not zero, and the sensitivity is first order in strain. Define the secant value without spin-orbit coupling as $(E_z-E_x)/[3(\varepsilon_{zz}-\varepsilon_{xx})]$. For a common $pp$ exponent $n$, $\ln q\simeq-nT/3$, hence to leading order

$$\frac{d\ln|b_{\rm sec}|}{dn}=-\frac T3\left(2-\frac{V_{xx}^2}{R^2}\right).$$

## A compressed film

Take as an example a GaAs film under 1% biaxial compression. The free surface makes the normal stress vanish, so $\varepsilon_{zz}=-2(C_{12}/C_{11})\varepsilon_{xx}$. With the rough ratio $C_{12}/C_{11}=0.45$, $\varepsilon_{zz}=0.009$, $T=-0.011$ and $\varepsilon_{zz}-\varepsilon_{xx}=0.019$.

The formula above gives a relative change of $(0.011/3)(1.31)=0.0048$ per unit exponent. Direct diagonalization at $n=1.5$ and $2.5$ gives 0.0047. Lowering $|b|$ from 2.84 to 2 eV by this route would need a change of about $-0.35$ in its logarithm, or a decrease of the exponent by some 70 units on linear extrapolation, far into negative values, since under compression a larger exponent raises $|b_{\rm sec}|$. The exponents are no practical means of fitting $b$.

The table sets all exponents to one value $n$. The gap potential $a_g=dE_g/dT$ and the shear potential $d$ are computed without spin-orbit coupling.

| $n$ | $b$ (eV) | $a_g$ (eV) | $d$ (eV) | film $S$ (meV) |
|---|---|---|---|---|
| 1 | −2.84 | −2.51 | −2.43 | 91.9 |
| 2 | −2.84 | −5.02 | −1.62 | 92.2 |
| 3 | −2.84 | −7.53 | −0.81 | 92.5 |
| 4 | −2.84 | −10.03 | 0.00 | 92.9 |

For $n=2$ the linear estimate of the film splitting is $2(2.84)(0.019)=0.108$ eV. The full Pikus-Bir expression gives 90 meV, so mixing with the split-off band lowers the estimate by 18 meV. The tight-binding model gives 2 meV more, 92 meV. About 0.9 meV of this appears already with hoppings linear in the traceless strain, because the two-level Pikus-Bir matrix is not the exact second-order reduction of the model. The higher-order change of the cosines adds 0.5 meV and the length scaling at $n=2$ adds 0.7 meV.

## Where exponents do matter

Under hydrostatic strain every bond changes length by $T/3$ and no cosine changes. Each hopping then obeys $dV/dT=-nV/3$. The conduction edge at $\Gamma$ is the upper level of the $s$ pair, with slope $V_{ss}/R_s$, where $R_s=\sqrt{D_s^2+V_{ss}^2}$ and $D_s$ is half the $s$-energy difference. The valence edge has slope $-V_{xx}/R$. Therefore

$$a_g=-\frac n3\left(\frac{V_{ss}^2}{R_s}+\frac{V_{xx}^2}R\right),$$

which reproduces the $a_g$ column of the table. Pressure dependence of the gap therefore constrains one combination of the $ss$ and $pp$ exponents, whereas $b$ constrains none. The measured $a_g$ of GaAs, roughly $-8.5$ eV, would need a common exponent near 3.4.

Shear is a second contrast. For $\varepsilon_{xy}=\gamma$ alone, the sublattices may shift by $u_z=-\zeta\gamma a/2$, where $\zeta$ is the internal-displacement parameter. In units of $a/4$ a bond becomes $(x+\gamma y,\ y+\gamma x,\ z-2\zeta\gamma)$. Each bond has $xy=z$; call this sign $s$. To first order,

$$\frac{\delta d}{d_0}=\frac23(1-\zeta)\gamma s,\qquad l_xl_y=\frac s3+\frac{2\gamma}3-\frac49(1-\zeta)\gamma .$$

Two bonds lengthen and two shorten, unless $\zeta=1$. The $xy$ hopping is $W=\sum_i l_xl_y(\sigma'-\pi')$. Terms linear in $s$ cancel in the sum, but the length change multiplies $s/3$ and leaves $s^2=1$:

$$\frac W\gamma=\frac83(\sigma-\pi)-\frac89(1-\zeta)\left[2(\sigma-\pi)+n_\sigma\sigma-n_\pi\pi\right].$$

The orbitals $(p_x\pm p_y)/\sqrt2$ have hoppings $V_{xx}\pm W$. The convention $\langle x|H|y\rangle=\sqrt3\,d\,\varepsilon_{xy}$ then gives $\sqrt3\,d=-(V_{xx}/R)W/\gamma$. The table uses $\zeta=0.5$, where a common exponent makes $d$ proportional to $4-n$. At $\zeta=1$ the lengths are preserved, the exponents drop out, and $d=\sqrt3\,b$.

## Limits of the result for real GaAs

The measured $b$ of GaAs is roughly $-2$ eV, so this model overstates its magnitude by about 40%. One omitted effect is a strain-induced splitting of the on-site $p$ energies. If both atoms receive the shift $3\beta(\varepsilon_{jj}-T/3)$, the valence level follows it with total weight one, and $b$ becomes $b+\beta$. Reaching $-2$ eV needs $\beta=0.84$ eV. This is the size of correction required, not evidence that on-site splitting is its sole cause. With $b=-2$ eV the linear film splitting would be 76 meV instead of 108 meV.

The shear potential is further off. Its measured value is roughly $-4.8$ eV, against $-1.62$ eV in the table for $n=2$. At $\zeta=0.5$ a common exponent would have to be about $-1.9$ to reach it, and a negative exponent gives the gap potential the wrong sign. The assumed $\zeta$ matters too: for $n=2$, $d$ goes from $-1.62$ eV at $\zeta=0.5$ to $-3.24$ eV at $\zeta=0.75$. The $d$ column therefore shows how the model depends on its exponents at one fixed $\zeta$, not values to use for real GaAs.

Second neighbours break the independence itself, because their lengths do not change equally. Let $\sigma_2$ be a $pp\sigma$ hopping among the twelve neighbours on each sublattice, with exponent $n$. For the traceless strain, squared lengths in the $xy$ plane change by the factor $1-2h/3$, and the others by $1+h/3$. Summing $l_j^2$ times the length factor gives the on-site-like terms

$$P_z=4\sigma_2+\sigma_2h\left[\frac{16}3-\frac{2(n+2)}3\right],$$
$$P_x=4\sigma_2+\sigma_2h\left[-\frac83+\frac{n+2}3\right].$$

Their difference is $\sigma_2h(6-n)$, which adds $\sigma_2(6-n)/3$ to $b$. An assumed $\sigma_2=0.1$ eV adds 0.13 eV for $n=2$ and 0.10 eV for $n=3$. In a model with such hoppings, a sensitivity that survives $h\to0$ is genuine.

For a film 10 nm thick, hard walls and rough masses of 0.35 and 0.09 electron masses lower the light hole by 31 meV more than the heavy hole. These are masses of the unstrained crystal, so the 31 meV cannot simply be added to the compressive splitting. Strain mixes the light hole with the split-off state and makes it heavier along the normal. With $b=-2$ eV and only the six valence bands, with their unstrained parameters, confinement then adds about 22 meV. Explicit coupling to the conduction band, across a gap that the compression widens, lowers this to about 19 meV, and finite barriers would reduce it further. The thermal energy at 300 K is 26 meV. With $b=-2$ eV and mixing with the split-off band included, the strain splitting of the film is about 67 meV, so without confinement the light-hole band edge has a Boltzmann factor of about 0.07 relative to the heavy-hole edge. The model's own 92 meV would give 0.03. These factors compare band edges only. The ratio of hole populations also depends on the densities of states of the two bands and cannot be read from them. At 1% misfit, 10 nm is about the equilibrium (Matthews-Blakeslee) critical thickness of an uncapped layer, so full coherent strain is not assured. If the film relaxes by forming dislocations, the strain to insert is the residual strain, not the nominal misfit.
